**Quadratic vacancy formation free energy in an fcc Morse crystal**

For classical nuclei, dilute vacancies and zero pressure, $G_f=E_f-TS_0-A(k_BT)^2+O(T^3)$ and $c=e^{-G_f/k_BT}$, where $E_f$ is the static formation energy, $S_0$ the harmonic formation entropy and $-A$ the vacancy-minus-bulk sum of a local Grüneisen term $-\tfrac12w\mathcal Gw$, a volume Grüneisen term, a cubic sunset term and a quartic term; $\mathcal G$ is the pseudo-inverse Hessian and $w$ the gradient of $\sum\ln\omega$ with respect to atomic positions. The model has nearest-neighbour Morse bonds with depth $D=0.2$ eV, length $r_0=3$ Å, range parameter $a=1.5$ Å$^{-1}$ and mass 50 u, in cells of 32, 108 and 256 sites. The program asserts the one-dimensional formulas against quadrature and a direct minimisation, the local, sunset and quartic bond sums against finite differences of the Hessian, the volume term against relaxed strained cells, and the fixed-volume $T^2$ coefficient and inward shift against free-energy perturbation on the full Morse energy. It also asserts $w=0$ in the bulk, the inward sign of the shift, the one-coordinate bound, $A>0$ with 15% agreement between the two largest cells, the concentration against an explicit sum over the vacancy number, the apparent enthalpy against a least-squares fit, and the leading quantum correction against the full oscillator sum. For 256 sites the output gives $E_f=1.20$ eV, $S_0=2.04\,k_B$ and $A=4.37$ eV$^{-1}$, with parts of $-A$ equal to $-0.374$ (local), $0.042$ (volume), $-0.689$ (sunset) and $0.148$ (quartic) in $1/D$. A straight fit over 700–1000 K gives $H_{\rm app}-E_f=22.4$ meV, and the curved law lies a factor 1.42 above its extrapolation at 300 K; the $T^3$ term is not computed.

## Check in Python

```python
# Result under test (classical nuclei, dilute vacancies, zero pressure):
#   G_f(T) = E_f - T S0 - A (kT)^2 + O(T^3),  c = exp(-G_f/kT),
#   -A = vacancy-minus-bulk difference of: local Grueneisen (-w G w/2), volume
#   Grueneisen, cubic sunset and quartic terms.  G = pseudo-inverse Hessian,
#   w = gradient of sum(ln omega) with respect to atomic positions.
# Model: fcc, nearest-neighbour Morse phi = D[(1-exp(-a(r-r0)))^2 - 1].
# Crystal sums use reduced units D = r0 = 1; f2,f3,f4 = phi'',phi''',phi'''' at r0.
import numpy as np
from scipy import constants as sc
from scipy.special import gammaln
from scipy.optimize import minimize_scalar

D_eV, r0_A, a_invA, mass_u = 0.2, 3.0, 1.5, 50.0
kB = sc.k/sc.e
a = a_invA*r0_A
f2, f3, f4 = 2*a*a, -6*a**3, 14*a**4
phi = lambda r: (1-np.exp(-a*(r-1)))**2-1
dphi = lambda r: 2*a*np.exp(-a*(r-1))*(1-np.exp(-a*(r-1)))
d2phi = lambda r: 2*a*a*np.exp(-a*(r-1))*(2*np.exp(-a*(r-1))-1)
close = lambda x, y, tol: abs(x-y) <= tol*abs(y)
print(f"model: D = {D_eV} eV, r0 = {r0_A} A, a = {a_invA} 1/A, m = {mass_u} u, a*r0 = {a}")
print(f"phi'' = {f2*D_eV/r0_A**2:.4f} eV/A^2, phi''' = {f3*D_eV/r0_A**3:.4f} eV/A^3, phi'''' = {f4*D_eV/r0_A**4:.4f} eV/A^4")

# ---- one coordinate: quadrature in the basin of a Morse well ----
def one_d(T):
    y = np.linspace(-12, 25, 8001); x = y*np.sqrt(T/f2); V = phi(1+x)+1
    b = np.exp(-V/T); Z = b.sum()
    return np.array([-np.log(Z*(y[1]-y[0])/np.sqrt(2*np.pi))/T,
                     (x*b).sum()/Z/T, ((V*b).sum()/Z-T/2)/T**2])
quad1 = 2*one_d(0.004)-one_d(0.008)          # removes the next order in T
c1 = f4/(8*f2**2)-5*f3**2/(24*f2**3)
assert close(quad1[0], c1, 2e-3) and close(quad1[1], -f3/(2*f2**2), 2e-3)
assert close(quad1[2], -c1, 5e-3)
Tq = 1e-4
res = minimize_scalar(lambda s: (phi(1+s*Tq)+1+0.5*Tq*np.log(d2phi(1+s*Tq)/f2))/Tq**2,
                      bounds=(-2, 2), method='bounded', options={'xatol': 1e-8})
assert close(res.fun, -f3**2/(8*f2**3), 2e-3) and close(res.x, quad1[1], 5e-3)
print(f"1D Morse F2/(kT)^2: formula {c1:.4f}, quadrature {quad1[0]:.4f} 1/D")
print(f"1D parts: Grueneisen {res.fun:.4f}, sunset {-f3**2/(12*f2**3):.4f}, quartic {f4/(8*f2**2):.4f} 1/D")
print(f"1D <x>/kT: formula {-f3/(2*f2**2):.4f}, quadrature {quad1[1]:.4f} r0/D")

# ---- crystal ----
def build(n, vacancy):
    L = 2*n
    sites = [(x, y, z) for x in range(L) for y in range(L) for z in range(L) if (x+y+z) % 2 == 0]
    idx = {s: k for k, s in enumerate(sites)}
    dirs = [(1,1,0), (1,-1,0), (1,0,1), (1,0,-1), (0,1,1), (0,1,-1)]
    i = np.array([idx[s] for s in sites for d in dirs])
    j = np.array([idx[tuple((s[k]+d[k]) % L for k in range(3))] for s in sites for d in dirs])
    R = np.array([d for s in sites for d in dirs])/np.sqrt(2)
    M = len(sites); inward = np.zeros((M, 3))
    if vacancy:
        inward[j[i == 0]] = -R[i == 0]; inward[i[j == 0]] = R[j == 0]
        keep = (i != 0) & (j != 0)
        i, j, R, M, inward = i[keep]-1, j[keep]-1, R[keep], M-1, inward[1:]
    return dict(i=i, j=j, R=R, M=M, inward=inward.ravel(), vac=vacancy)
def bonds(c, u, eps):
    u = u.reshape(u.shape[:-1]+(c['M'], 3))
    d = c['R']*(1+eps)+u[..., c['j'], :]-u[..., c['i'], :]
    return d, np.sqrt((d*d).sum(-1))
def scatter(c, v):
    g = np.zeros((c['M'], 3)); np.add.at(g, c['j'], v); np.add.at(g, c['i'], -v)
    return g.ravel()
energy = lambda c, u, eps=0.0: phi(bonds(c, u, eps)[1]).sum(-1)
def gradient(c, u, eps):
    d, r = bonds(c, u, eps); return scatter(c, (dphi(r)/r)[:, None]*d)
def hessian(c, u, eps=0.0):
    d, r = bonds(c, u, eps); n = d/r[:, None]; nn = n[:, :, None]*n[:, None, :]
    P = d2phi(r)[:, None, None]*nn+(dphi(r)/r)[:, None, None]*(np.eye(3)-nn)
    M, i, j = c['M'], c['i'], c['j']; H = np.zeros((M, M, 3, 3))
    for p_, q_, s in ((i, i, 1), (j, j, 1), (i, j, -1), (j, i, -1)):
        np.add.at(H, (p_, q_), s*P)
    return H.transpose(0, 2, 1, 3).reshape(3*M, 3*M)
def modes(H):
    lam, V = np.linalg.eigh(H); return lam[3:], V[:, 3:]
def terms(c):
    M, i, j, n = c['M'], c['i'], c['j'], c['R']; B = len(i); zero = np.zeros(3*M)
    H = hessian(c, zero); lam, V = modes(H); G = (V/lam)@V.T
    G4 = G.reshape(M, 3, M, 3).transpose(0, 2, 1, 3); Arow = G4[j]-G4[i]
    ar = np.arange(B); C = Arow[ar, j]-Arow[ar, i]
    Cn = np.einsum('bij,bj->bi', C, n); L = (Cn*n).sum(1); tr = np.einsum('bii->b', C)
    tau = tr-L; Cn2 = (Cn**2).sum(1)
    quart = (f4/8*L**2+(f3/4-f2/2)*(L*tau+2*(Cn2-L**2))
             + f2/8*(tau**2+2*((C**2).sum((1, 2))-2*Cn2+L**2))).sum()
    p, q = f3/6-f2/2, f2/2
    wb = (3*p*L+q*tr)[:, None]*n+2*q*Cn
    w = scatter(c, wb); we = (wb*n).sum(); Kex = scatter(c, f2*n)
    Keff = f2*B-Kex@G@Kex; weff = we-Kex@G@w
    rows, mult = (ar, 1) if c['vac'] else (ar[:6], M)   # translation symmetry in bulk
    sun = 0.0
    for k in range(0, len(rows), 96):
        ch = rows[k:k+96]; X = Arow[ch][:, j]-Arow[ch][:, i]
        Xm = np.einsum('cbij,bj->cbi', X, n); nX = np.einsum('ci,cbij->cbj', n[ch], X)
        s = (nX*n).sum(-1)
        sun += (p*p*s**3+p*q*s*((nX**2).sum(-1)+(Xm**2).sum(-1))
                + q*q*(s*(X**2).sum((2, 3))/3
                       + 2/3*np.einsum('cbl,cbkl,cbk->cb', nX, X, Xm))).sum()
    return dict(local=-0.5*w@G@w, volume=-0.5*weff**2/Keff, sunset=-3*mult*sun, quartic=quart,
                lam=lam, V=V, G=G, H=H, w=w, weff=weff, Keff=Keff, E=energy(c, zero))
names = ('local', 'volume', 'sunset', 'quartic')

# ---- 32-site cells: derivatives of the Hessian by finite differences ----
rng = np.random.default_rng(7)
for vac in (False, True):
    c = build(2, vac); t = terms(c); lam, V, G, H0 = t['lam'], t['V'], t['G'], t['H']
    v = rng.normal(size=3*c['M']); v /= np.linalg.norm(v); h = 2e-3
    assert close((energy(c, h*v)+energy(c, -h*v)-2*t['E'])/h**2, v@H0@v, 1e-4)
    S = V/np.sqrt(lam); t3 = np.zeros((len(lam),)*3); q4 = 0.0
    for m in range(len(lam)):
        Hp, Hm = hessian(c, h*V[:, m]), hessian(c, -h*V[:, m])
        t3[m] = S.T@((Hp-Hm)/(2*h))@S/np.sqrt(lam[m])
        q4 += (G*(Hp+Hm-2*H0)).sum()/h**2/lam[m]/8
    assert close(-(t3**2).sum()/12, t['sunset'], 2e-4) and close(q4, t['quartic'], 2e-4)
    assert abs(-(np.einsum('mii->m', t3)**2).sum()/8-t['local']) < 1e-4
    he = 1e-3; Es, f1 = [], []
    for eps in (he, -he):                      # relax ions in the strained cell
        u = np.zeros(3*c['M'])
        for _ in range(5):
            l_, V_ = modes(hessian(c, u, eps)); u = u-V_@((V_.T@gradient(c, u, eps))/l_)
        Es.append(energy(c, u, eps)); f1.append(0.5*np.log(modes(hessian(c, u, eps))[0]).sum())
    assert close(-0.5*((f1[0]-f1[1])/(2*he))**2/((sum(Es)-2*t['E'])/he**2), t['volume'], 1e-3)

# ---- free-energy perturbation on the full Morse energy, 31 atoms, fixed volume ----
est = []
for _ in range(40):
    z = rng.normal(size=(1000, len(lam))); u1 = z@S.T; s1 = u1@c['inward']/12; row = []
    for T in (0.003, 0.006):
        bp, bm = (np.exp(-(energy(c, sg*np.sqrt(T)*u1)-t['E'])/T+0.5*(z*z).sum(1)) for sg in (1, -1))
        row.append([-np.log((bp+bm).mean()/2)/T, (s1*(bp-bm)).sum()/(bp+bm).sum()/np.sqrt(T)])
    est.append(2*np.array(row[0])-np.array(row[1]))
mean, err = np.mean(est, 0), np.std(est, 0, ddof=1)/np.sqrt(len(est))
F2 = t['local']+t['sunset']+t['quartic']; shift32 = -c['inward']@G@t['w']/12
assert abs(mean[0]-F2) < 4.5*err[0] and abs(mean[1]-shift32) < 4.5*err[1]
print(f"31 atoms, fixed V, F2/(kT)^2: formula {F2:.3f}, sampling {mean[0]:.3f} +- {err[0]:.3f} 1/D")
print(f"31 atoms inward shift/kT: formula {shift32:.4f}, sampling {mean[1]:.4f} +- {err[1]:.4f} r0/D")

# ---- formation quantities ----
Ared = {}
for n in (2, 3, 4):
    cb, cv = build(n, False), build(n, True); tb, tv = terms(cb), terms(cv); N = cb['M']; x = (N-1)/N
    assert np.abs(tb['w']).max() < 1e-9 and tv['local'] < -1e-3
    part = {k: tv[k]-x*tb[k] for k in names}; Ared[N] = -sum(part.values())
    S0 = 0.5*len(tv['lam'])*(np.log(tb['lam']).mean()-np.log(tv['lam']).mean())
    print(f"N={N}: S0 = {S0:.4f} kB, A = {Ared[N]:.4f} 1/D; parts of -A (1/D): "
          + ", ".join(f"{k} {part[k]:.4f}" for k in names))
assert Ared[256] > 0 and close(Ared[108], Ared[256], 0.15)
print("bulk per atom (1/D): "+", ".join(f"{k} {tb[k]/N:.4f}" for k in names))
print(f"bulk Grueneisen gamma = {-tb['weff']/(3*len(tb['lam'])):.3f}, linear expansion = {-tb['weff']/tb['Keff']*kB/D_eV:.3e} 1/K")
e = cv['inward']; ws, ks = e@tv['w'], e@tv['H']@e; shift = -e@tv['G']@tv['w']/12
first = np.repeat((e.reshape(-1, 3)**2).sum(1) > 0, 3)
assert shift > 0 and ws < 0 and tv['local'] <= -ws**2/(2*ks)
print(f"Gamma_loc = {-ws/12:.4f}, w_s = {ws:.4f} 1/r0, k_s = {ks:.2f} D/r0^2")
print(f"one-coordinate local term = {-ws**2/(2*ks):.4f} 1/D, full local term = {tv['local']:.4f} 1/D")
print(f"share of |w|^2 on the 12 neighbours = {(tv['w'][first]**2).sum()/(tv['w']**2).sum():.3f}")
print(f"inward shift at fixed lattice = {shift:.4f} kT r0/D = {shift*kB*1000/D_eV*r0_A:.4f} A at 1000 K")
Ef = (tv['E']-x*tb['E'])*D_eV; A = Ared[256]/D_eV
print(f"E_f = {Ef:.4f} eV, S0 = {S0:.4f} kB, A = {A:.4f} 1/eV, dS/dT = {2*A*kB*1000:.4f} kB per 1000 K")
print(f"A without local term = {A+part['local']/D_eV:.4f} 1/eV, A at fixed lattice = {A+part['volume']/D_eV:.4f} 1/eV")
Gf = lambda T: Ef-kB*T*S0-A*(kB*T)**2
hw = np.sqrt(sc.hbar**2/(mass_u*sc.u*sc.e*1e-20)*D_eV/r0_A**2)
print(f"highest phonon energy = {hw*np.sqrt(tb['lam'].max())*1000:.2f} meV")
for T in (300., 700., 1000.):
    kT = kB*T
    qc = lambda l: kT*np.log(2*np.sinh(hw*np.sqrt(l)/(2*kT))/(hw*np.sqrt(l)/kT)).sum()
    exact = qc(tv['lam'])-x*qc(tb['lam'])
    lead = hw**2*(np.trace(tv['H'])-x*np.trace(tb['H']))/(24*kT)
    assert close(lead, exact, 0.02*(300/T)**2)   # next order scales as (hw/kT)^2
    print(f"T={T:.0f} K: kT/D = {kT/D_eV:.3f}, A(kT)^2 = {A*kT**2*1000:.2f} meV, quantum term = {exact*1000:.3f} meV")
    print(f"   G_f = {Gf(T):.4f} eV, H_f = {Ef+A*kT**2:.4f} eV, S_f = {S0+2*A*kT:.3f} kB, c = {np.exp(-Gf(T)/kT):.3e}")

# ---- concentration from the explicit sum over the vacancy number ----
zc = np.exp(-Gf(1000.)/(kB*1000)); Na = 1e7; nv = np.arange(int(5*Na*zc)+200)
lw = gammaln(Na+nv+1)-gammaln(nv+1)+nv*np.log(zc); pw = np.exp(lw-lw.max())
nbar = (nv*pw).sum()/pw.sum()
assert close(nbar/(Na+nbar), zc, 1e-5)

# ---- straight Arrhenius fit to the curved law ----
b1, b2 = 1/(kB*1000), 1/(kB*700); b = np.linspace(b1, b2, 301)
slope, icpt = np.polyfit(b, -b*Gf(1/(kB*b)), 1)
b0, dl = (b1+b2)/2, (b2-b1)/(b2+b1)
assert close(-slope-Ef, A*(1+0.6*dl**2)/b0**2, 2e-3)
b3 = 1/(kB*300); ratio = np.exp(-b3*Gf(300.)-(slope*b3+icpt))
assert ratio > 1
print(f"window 700-1000 K: centre T0 = {1/(kB*b0):.1f} K, delta = {dl:.4f}")
print(f"fit: H_app = {-slope:.4f} eV, S_app = {icpt:.3f} kB, H_app-E_f = {(-slope-Ef)*1000:.2f} meV")
print(f"formula for H_app-E_f = {A*(1+0.6*dl**2)/b0**2*1000:.2f} meV, curvature 2A/b0^3 = {2*A/b0**3:.3e} eV^2")
print(f"300 K: c extrapolated = {np.exp(slope*b3+icpt):.3e}, true/extrapolated = {ratio:.3f}")
print("all assertions hold")
```

It prints:

```
model: D = 0.2 eV, r0 = 3.0 A, a = 1.5 1/A, m = 50.0 u, a*r0 = 4.5
phi'' = 0.9000 eV/A^2, phi''' = -4.0500 eV/A^3, phi'''' = 14.1750 eV/A^4
1D Morse F2/(kT)^2: formula -0.5000, quadrature -0.4999 1/D
1D parts: Grueneisen -0.5626, sunset -0.3750, quartic 0.4375 1/D
1D <x>/kT: formula 0.1667, quadrature 0.1666 r0/D
31 atoms, fixed V, F2/(kT)^2: formula 2.535, sampling 2.515 +- 0.073 1/D
31 atoms inward shift/kT: formula 0.0195, sampling 0.0191 +- 0.0005 r0/D
N=32: S0 = 1.8655 kB, A = 0.7773 1/D; parts of -A (1/D): local -0.3516, volume 0.0509, sunset -0.6186, quartic 0.1420
N=108: S0 = 2.0025 kB, A = 0.8551 1/D; parts of -A (1/D): local -0.3693, volume 0.0418, sunset -0.6744, quartic 0.1468
N=256: S0 = 2.0427 kB, A = 0.8737 1/D; parts of -A (1/D): local -0.3745, volume 0.0418, sunset -0.6887, quartic 0.1477
bulk per atom (1/D): local -0.0000, volume -0.5473, sunset -0.2507, quartic 0.3445
bulk Grueneisen gamma = 1.819, linear expansion = 2.892e-05 1/K
Gamma_loc = 3.0026, w_s = -36.0317 1/r0, k_s = 1944.00 D/r0^2
one-coordinate local term = -0.3339 1/D, full local term = -0.3745 1/D
share of |w|^2 on the 12 neighbours = 0.981
inward shift at fixed lattice = 0.0217 kT r0/D = 0.0280 A at 1000 K
E_f = 1.2000 eV, S0 = 2.0427 kB, A = 4.3686 1/eV, dS/dT = 0.7529 kB per 1000 K
A without local term = 2.4962 1/eV, A at fixed lattice = 4.5777 1/eV
highest phonon energy = 24.53 meV
T=300 K: kT/D = 0.129, A(kT)^2 = 2.92 meV, quantum term = -1.444 meV
   G_f = 1.1443 eV, H_f = 1.2029 eV, S_f = 2.269 kB, c = 5.985e-20
T=700 K: kT/D = 0.302, A(kT)^2 = 15.90 meV, quantum term = -0.623 meV
   G_f = 1.0609 eV, H_f = 1.2159 eV, S_f = 2.570 kB, c = 2.301e-08
T=1000 K: kT/D = 0.431, A(kT)^2 = 32.44 meV, quantum term = -0.436 meV
   G_f = 0.9915 eV, H_f = 1.2324 eV, S_f = 2.796 kB, c = 1.007e-05
window 700-1000 K: centre T0 = 823.5 K, delta = 0.1765
fit: H_app = 1.2224 eV, S_app = 2.672 kB, H_app-E_f = 22.42 meV
formula for H_app-E_f = 22.41 meV, curvature 2A/b0^3 = 3.123e-03 eV^2
300 K: c extrapolated = 4.213e-20, true/extrapolated = 1.421
all assertions hold
```
